# The Hermitian Rashba Ring: Radial Projection, Levels and Aharonov-Casher Phases, part 2

An electron of mass $m$ and charge $-e$ moves in a plane with polar coordinates $r,\varphi$, held near $r=a$ by $V=\tfrac12m\omega^2(r-a)^2$. The radial width is $w=\sqrt{\hbar/m\omega}\ll a$. A flux line $\Phi$ through the hole enters as $f=e\Phi/h$. The Rashba term is $H_R=\alpha(\sigma_xk_y-\sigma_yk_x)$, with $\mathbf k=-i\nabla$ before the flux is added. We seek the levels and spin phases of the ring.

With $P=-i\partial_\varphi+f$, $E_a=\hbar^2/2ma^2$ and $Q=2m\alpha a/\hbar^2$, averaging over the lowest radial mode gives, in the thin limit,

$$H_1=E_a\left\{P^2+\frac Q2(\sigma_rP+P\sigma_r)\right\}.$$

Here $\sigma_r=\sigma_x\cos\varphi+\sigma_y\sin\varphi$ and $\sigma_\varphi=\partial_\varphi\sigma_r$, with $\sigma_r^2=1$. Energies are measured from the lowest radial level without spin-orbit coupling. Virtual radial excitations add the common shift $-E_aQ^2/4$, left out unless mentioned.

The naive operator, from setting $r=a$ and dropping $\partial_r$, has $Q\sigma_rP$ in place of the symmetrized product and is not Hermitian. The opening observation was that, without flux, it keeps one pair of levels at zero however strong the coupling. For $Q<\sqrt2$, as in the example, this is its lowest pair, while a planar calculation with eight radial modes puts the lowest pair at $-0.0245$ meV, common shift removed. The example has mass $0.05\,m_e$, $a=100$ nm, $w=15$ nm and $\alpha=10$ meV nm.

Angle brackets around functions of $r$ or $\partial_r$ are radial averages, with

$$\left\langle\frac1{r^2}\right\rangle\simeq\frac1{a^2}\left(1+\frac{3w^2}{2a^2}\right),\qquad \langle\partial_r\rangle=-\frac12\left\langle\frac1r\right\rangle.$$

The tests listed at the end checked the second relation and the equality of the two projected Rashba matrix elements between spin up with $e^{i\varphi}$ and spin down with $e^{2i\varphi}$. They also compared planar levels with the ring formula, lowered by $E_aQ^2/4$, as $w/a$ was halved from 0.04 to 0.02; a quadratic error predicts a ratio of 4.

### Completing the square

Because $\sigma_r^2=1$,

$$\left(P+\frac Q2\sigma_r\right)^2=P^2+\frac Q2(P\sigma_r+\sigma_rP)+\frac{Q^2}{4}.$$

The symmetrized product is what the square requires, and therefore

$$H_1=E_a\left[\left(P+\frac Q2\sigma_r\right)^2-\frac{Q^2}{4}\right].$$

The Rashba term acts like a vector potential whose value is a spin matrix. The flux $f$ adds a number to $-i\partial_\varphi$; the Rashba coupling adds a matrix whose direction turns with the position on the ring.

To remove the turning, write $\psi=U\chi$ with $U=e^{-i\varphi\sigma_z/2}$. The derivative acting on $U$ gives

$$U^\dagger PU=P-\frac{\sigma_z}{2}.$$

The up-down element of $U^\dagger\sigma_rU$ is $e^{i\varphi/2}e^{-i\varphi}e^{i\varphi/2}=1$, so $U^\dagger\sigma_rU=\sigma_x$. The physical spinor $\psi$ is single-valued, while $U$ changes sign after one turn. Thus $\chi$ must change sign too, and $\chi=e^{ij\varphi}c$ with $j$ half-integer and $c$ a constant spinor. In the original frame the two components vary as $e^{i(j-1/2)\varphi}$ and $e^{i(j+1/2)\varphi}$, so $j$ is the total angular momentum about the axis in units of $\hbar$.

With $J=j+f$, the operator inside the square has become a constant matrix:

$$P+\frac Q2\sigma_r\;\to\;J+\frac12(Q\sigma_x-\sigma_z).$$

The matrix $Q\sigma_x-\sigma_z$ squares to $1+Q^2$, so its eigenvalues are $\mu\sqrt{1+Q^2}$ with $\mu=\pm1$. The levels are

$$E_{j,\mu}=E_a\left[\left(J+\frac\mu2\sqrt{1+Q^2}\right)^2-\frac{Q^2}{4}\right]
=E_a\left[J^2+\frac14+\mu J\sqrt{1+Q^2}\right].$$

A direct diagonalization of $H_1$ in plane waves agrees with this formula for the lowest 24 levels, within the test's tolerance of one part in $10^5$, at $(Q,f)=(0.7,0)$, $(1.3,0.2)$ and $(3.1,0.5)$.

### Three limits

For $Q=0$ the square becomes $(j+f\pm\tfrac12)^2$. Since $j\pm\tfrac12$ is an integer, these are the spinless levels, each occurring for two spins.

At $f=0$ the levels $(j,\mu)$ and $(-j,-\mu)$ coincide. This is the pairing required by time reversal, which flips both motion and spin. Flux generally removes it.

For a large ring at fixed wave number $k=J/a$, one has $Q\gg1$. With $\alpha>0$, $\sqrt{1+Q^2}/2a$ tends to $m\alpha/\hbar^2$, and

$$E\to\frac{\hbar^2}{2m}\left(k+\mu\frac{m\alpha}{\hbar^2}\right)^2-\frac{m\alpha^2}{2\hbar^2}
=\frac{\hbar^2k^2}{2m}+\mu\alpha k .$$

This is a straight Rashba wire. The 1 under the root is the mark of curvature: it comes from the $\sigma_z$ produced when the local spin axes are carried round the ring.

### The Aharonov-Casher phase

Put $j=n+\tfrac12$ and define

$$\Phi_\mu=-\pi\left[1+\mu\sqrt{1+Q^2}\right].$$

The levels then take the form

$$E_{n,\mu}=E_a\left[\left(n+f-\frac{\Phi_\mu}{2\pi}\right)^2-\frac{Q^2}{4}\right].$$

The spin-orbit coupling enters where a magnetic flux would. In the thin ring with common shift included, $-Q^2/4$ is replaced by $-Q^2/2$.

To see that $\Phi_\mu$ is a phase acquired by a spin, consider the eigenvalue equation $(P+Q\sigma_r/2)\psi=\lambda\psi$. Its solution is

$$\psi(\varphi)=e^{i(\lambda-f)\varphi}W(\varphi)\psi(0),\qquad
\partial_\varphi W=-\frac{iQ}{2}\sigma_rW,\qquad W(0)=1 .$$

$W(2\pi)$ is an ordered product of small spin rotations, with later positions to the left. The order matters because $\sigma_r$ at different angles does not commute. A single-valued $\psi$ requires

$$W(2\pi)\psi(0)=e^{-2\pi i(\lambda-f)}\psi(0).$$

If $e^{i\Phi}$ is an eigenvalue of $W(2\pi)$, then $\lambda=n+f-\Phi/2\pi$. Comparison with the levels identifies $\Phi$ with $\Phi_\mu$, up to multiples of $2\pi$ that relabel $n$. This is the Aharonov-Casher phase of the ring: a moving spin picks it up from an electric type of coupling, without magnetic flux. Each $\mu$ has one phase for all $n$.

For weak coupling $\Phi_-\simeq\pi Q^2/2$, which is quadratic in $\alpha$. For strong coupling $\Phi_-\simeq\pi Q-\pi$. The term $\pi Q$ equals the circumference $2\pi a$ times the wave-number shift $m\alpha/\hbar^2$ of the straight wire. The remaining $-\pi$ comes from the turning spin.

### Dynamical and geometric parts

In the rotating frame the eigenspinor points along $\mu(Q,0,-1)/\sqrt{1+Q^2}$. In the laboratory this means

$$\langle\sigma_r\rangle=\frac{\mu Q}{\sqrt{1+Q^2}},\qquad
\langle\sigma_\varphi\rangle=0,\qquad
\langle\sigma_z\rangle=\cos\theta=-\frac{\mu}{\sqrt{1+Q^2}} .$$

The spin moves on a cone of polar angle $\theta$ as the electron goes round.

Write the transported spinor as $\eta=W\psi(0)=e^{i\beta}\xi$, where $\xi$ is single-valued, for instance $\xi=(\cos\tfrac\theta2,\;e^{i\varphi'}\sin\tfrac\theta2)$. Here $\varphi'$ is the azimuth of the spin, which advances by $2\pi$ in one turn. Project $\partial_\varphi\eta=-\tfrac{iQ}2\sigma_r\eta$ on $\eta$:

$$i\beta'+\xi^\dagger\xi'=-\frac{iQ}{2}\langle\sigma_r\rangle
\quad\Rightarrow\quad
\beta'=-\frac Q2\langle\sigma_r\rangle+i\,\xi^\dagger\xi' .$$

Integrating the first term round the ring gives the dynamical part,

$$\Phi_\mu^{\rm dyn}=-\frac{\pi\mu Q^2}{\sqrt{1+Q^2}} .$$

In the second term $\xi^\dagger\xi'$ integrates to $2\pi i\sin^2(\theta/2)$, so

$$\Phi_\mu^{\rm geo}=-2\pi\sin^2\frac\theta2=-\pi(1-\cos\theta)
=-\pi\left[1+\frac{\mu}{\sqrt{1+Q^2}}\right].$$

This is minus half the solid angle $2\pi(1-\cos\theta)$ enclosed by the cone. The sum is $\Phi_\mu$, because $Q^2/\sqrt{1+Q^2}+1/\sqrt{1+Q^2}=\sqrt{1+Q^2}$. Here "dynamical" refers to accumulation along the path, with angle playing the part of time.

### What the naive operator predicts

In the rotating frame $\sigma_rP$ becomes $\sigma_x(J-\sigma_z/2)$. Since $\sigma_x\sigma_z=-i\sigma_y$, this is $J\sigma_x+i\sigma_y/2$, and the naive Hamiltonian for given $J$ is

$$\frac{H^{\rm naive}}{E_a}=\begin{pmatrix}(J-\frac12)^2&Q(J+\frac12)\\ Q(J-\frac12)&(J+\frac12)^2\end{pmatrix}.$$

The correct matrix has $QJ$ in both corners. The trace and determinant of the naive one give

$$\frac{E^{\rm naive}}{E_a}=J^2+\frac14\pm\sqrt{J^2+Q^2\left(J^2-\frac14\right)} .$$

This explains the opening observation. At $f=0$ and $j=\tfrac12$ the lower-left corner vanishes. The matrix is triangular, and its eigenvalues are 0 and 1 for any $Q$. For $j=-\tfrac12$ the other corner vanishes, with the same result.

At $f=0$ one has $J^2\ge\tfrac14$, and all naive levels are real. A real spectrum thus gives no warning that the operator is not Hermitian. Enough flux exposes it, because the naive levels become complex once $|J|<Q/(2\sqrt{1+Q^2})$. For $f=\tfrac12$ and $j=-\tfrac12$ one has $J=0$, and the eigenvalues are $\tfrac14\pm iQ/2$. The correct levels remain real.

For $J\ge\tfrac12$, where the naive levels are real, the correct radicand is $J^2(1+Q^2)$, larger than the naive one by $Q^2/4$. The naive lower level is too high and the upper one too low by the same amount. For large $J$ this amount is approximately $E_aQ^2/(8J\sqrt{1+Q^2})$, so the mistake is largest at small $J$. In the ring calculated below, at $f=0$, that is also the bottom of the spectrum. For strong coupling the lowest levels lie at larger $J$, near $\tfrac12\sqrt{1+Q^2}$.

### Numbers for a small ring

The parameters of the opening example are rough values in the regime of an InGaAs quantum well. With $\hbar^2/2m=762$ meV nm$^2$,

$$E_a=\frac{762}{100^2}=0.0762\ \text{meV},\qquad
Q=\frac{10\times100}{762}=1.312,\qquad \sqrt{1+Q^2}=1.650 .$$

For $\mu=-1$ the phase is $\Phi_-=0.650\pi=2.04$ rad. It consists of a dynamical part of 3.28 rad and a geometric part of $-1.24$ rad, and the spin is tilted by $52.7^\circ$ from the ring axis. These are thin-ring values; a width of 15 nm changes the phase by a few per cent and the tilt by about half a degree for the lowest levels.

At $f=0$ the lowest level is

$$E_{1/2,-}=0.0762\left[\tfrac12-\tfrac12(1.650)\right]=-0.0248\ \text{meV}.$$

The table compares levels in meV. The planar values are for $w=15$ nm, with the common shift of $-0.0328$ meV removed.

| $j,\mu$ | formula | naive | planar |
|---|---:|---:|---:|
| $1/2,-$ | $-0.0248$ | $0.0000$ | $-0.0245$ |
| $3/2,-$ | $0.0019$ | $0.0087$ | $0.0053$ |
| $1/2,+$ | $0.1010$ | $0.0762$ | $0.1034$ |
| $5/2,-$ | $0.1810$ | $0.1850$ | $0.1924$ |

For $j=\tfrac12$ the planar ring clearly supports the Hermitian formula. For $j=\tfrac32$, $\mu=-1$, finite width moves the level by 0.0034 meV, about half the naive error. For $j=\tfrac52$ the width correction exceeds the naive error, and the planar value happens to lie nearer the naive one. That is no support for the naive operator: the width correction vanishes as the ring narrows, and the naive error does not. At $f=\tfrac12$ the naive level with $j=-\tfrac12$ is $0.019+0.050i$ meV.

At $j=17/2$, $\mu=-1$, the formula gives 4.456 meV and the planar ring 4.471 meV. Such close agreement so high up needs an explanation. The larger $\langle1/r^2\rangle$ raises the orbital energy by about $\tfrac32(w/a)^2E_aJ^2=0.19$ meV. The centrifugal force pushes the electron outwards with strength $2E_aJ^2/a$ against the spring constant $m\omega^2=2E_aa^2/w^4$, which lowers the energy by $E_aJ^4(w/a)^4=0.20$ meV. These orbital estimates nearly cancel; they are too coarse to give the remaining 0.015 meV, to which the Rashba coupling also contributes. The agreement is therefore no measure of accuracy at other radii or widths.

With flux, the $n=0$, $\mu=-1$ branch of the thin-ring formula is lowest at $f=\Phi_-/2\pi=0.325$; for the planar ring of width 15 nm threaded by a flux line the minimum lies at $f=0.311$. If the flux comes from a uniform field through the area $\pi a^2$, the thin-ring value is about 43 mT without the Zeeman term; in the planar ring, where the field also penetrates the channel, the minimum lies at 42 mT. The Zeeman energy $g\mu_BB/2$ there is 0.005 meV for $|g|=4$, small beside $E_a$ but not beside the finest spacings. Since it grows with the field, it also moves the minimum by about 8 mT, upwards for negative $g$ and downwards for positive $g$.

### How a real ring differs

The mass and Rashba constant are rough values for InGaAs wells, where gates can change $\alpha$. A wider channel lowers the radial mode spacing; once several radial modes are occupied, the one-mode assumption fails. At fixed $\alpha$ and $m$, $Q$ grows as $a$ while $E_a$ falls as $a^{-2}$: a larger ring has a larger phase but finer levels. Disorder is a severe limit here. At a mobility of $10^5$ cm$^2$/Vs the scattering energy $\hbar/\tau$ is 0.23 meV, several times the lowest spacings. Static disorder does not broaden the levels of a single closed ring. It shifts them and mixes states of different $j$, so at this strength the lowest levels would no longer follow the formula, although at $f=0$ the pairs required by time reversal remain. In a measurement averaged over many rings, the shifts would appear as a broadening. Near $j=17/2$ the spacing along one branch is 1.09 meV, well above $\hbar/\tau$. But the two branches interleave: the formula puts the level $j=13/2$, $\mu=+1$ only 0.40 meV below $j=17/2$, $\mu=-1$, so even there $\hbar/\tau$ is not small beside the distance to the nearest level.

The other effects estimated here are smaller, with one exception. The bare Coulomb energy $e^2/(4\pi\varepsilon_0\varepsilon_ra)$ for $\varepsilon_r=14$ is 1.03 meV, comparable with even the 1.09 meV spacing along a branch. The levels are thus those of one electron in a clean ring, not addition energies of a filled one. A temperature of 0.3 K corresponds to 0.026 meV, about the gap between the two lowest pairs. A Dresselhaus term $\beta(\sigma_xk_x-\sigma_yk_y)$ with $\beta=2$ meV nm shifts the six lowest states by at most 0.008 meV and the lowest 32 by at most 0.035 meV. It also breaks the rotational symmetry, so $j$ is no longer conserved. At $j=17/2$ the ratio of the electron energy, radial zero-point energy included, to a gap of 800 meV is about 0.01, which suggests a mass correction of that order. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
mass 0.05 m_e; alpha 10.0 meV nm; radius 100.0 nm; width 15.0 nm
hbar^2/2m = 762.00 meV nm^2; E_a = 0.07620 meV; Q = 1.3123
sqrt(1+Q^2) = 1.6499; radial mode spacing = 6.773 meV
common shift from virtual radial modes = -0.03281 meV
mu -1: AC phase 2.0418 rad = dynamical 3.2793 + geometric -1.2375; spin angle from z 52.69 deg
mu +1: AC phase -8.3250 rad = dynamical -3.2793 + geometric -5.0457; spin angle from z 127.31 deg
levels at f=0 in meV (each also at -j,-mu); planar has common shift removed
   j   mu   formula    naive    planar ring of finite width
  0.5  -1   -0.02476    0.00000   -0.02454
  0.5  +1    0.10096    0.07620    0.10344
  1.5  -1    0.00191    0.00866    0.00526
  1.5  +1    0.37908    0.37234    0.38859
  2.5  -1    0.18099    0.18499    0.19237
  2.5  +1    0.80961    0.80560    0.82925
naive level j=-1/2 at f=1/2: 0.01905 + 0.05000 i meV
branch n=0, mu=-1 has its minimum at f = 0.3250, B = 42.78 mT
level j=8.5, mu=-1: formula 4.4558 meV, planar ring 4.4708 meV
spacing below it on its branch 1.0935 meV; states up to it 32
neglected effects, with rough material values:
Dresselhaus 2.0 meV nm: largest shift, lowest 6 states 0.00840 meV
  largest shift, lowest 32 states 0.03487 meV
Zeeman energy g mu_B B/2, |g| = 4.0, at the B above: 0.00495 meV
nonparabolicity (E_top + half mode spacing)/gap, gap 800.0 meV: 0.0098
thermal energy at 0.3 K: 0.02585 meV
disorder hbar/tau at 100000 cm2/Vs: 0.2315 meV
Coulomb e^2/(4 pi eps a), eps_r = 14.0: 1.0285 meV
tests: <d/dr>/<1/r> = -0.500000; projected elements/<1/r> = 1.50000, 1.50000
tests: planar-ring error ratio on halving the width = 3.997
```
